# Counting full-CI determinants by symmetry for minimal-basis water: a program that tests the result

The molecular numbers use the small basis 6-31G, STO-3G, so they illustrate the point and are not converged values.

```python
"""
Result under test: the number of full-CI determinants in irrep G is
  N_G(na, nb) = (1/|group|) sum_R chi_G(R) [x^na] P_R(x) [y^nb] P_R(y),
  P_R(x) = product over orbitals i of (1 + chi_i(R) x),
for groups with real one-dimensional irreps. For water in a minimal basis
(7 orbitals, 5 alpha and 5 beta electrons) it gives 133 of 441 in A1.
chi: characters; R: group operation; na, nb: alpha and beta electrons.
Axes: molecule in the yz plane, twofold axis along z.
Irreps are numbered so that their product is the bitwise XOR of numbers.
"""
from itertools import combinations
import numpy as np
from pyscf import gto, scf, ao2mo, fci

IRREPS = ["A1", "A2", "B1", "B2"]
OPERATIONS = ["E", "C2", "sigma(xz)", "sigma(yz)"]
AXIS_SIGNS = [(1, 1, 1), (-1, -1, 1), (1, -1, 1), (-1, 1, 1)]
C2V = np.array([[1, 1, 1, 1], [1, 1, -1, -1],
                [1, -1, 1, -1], [1, -1, -1, 1]])
for i in range(4):
    for j in range(4):
        assert np.array_equal(C2V[i] * C2V[j], C2V[i ^ j])


def string_traces(orbital_characters):
    """Coefficients of P_R(x) for every operation R, lowest power first."""
    traces = []
    for column in np.asarray(orbital_characters).T:
        poly = np.array([1], dtype=np.int64)
        for character in column:
            poly = np.convolve(poly, [1, int(character)])
        traces.append(poly)
    return np.array(traces)


def count_by_characters(labels, table, na, nb):
    traces = string_traces(table[labels])
    sums = table @ (traces[:, na] * traces[:, nb])
    assert np.all(sums % len(table) == 0)
    return sums // len(table)


def string_labels(labels, n):
    result = []
    for occupied in combinations(labels, n):
        label = 0
        for orbital_label in occupied:
            label ^= int(orbital_label)
        result.append(label)
    return np.array(result, dtype=np.int64)


def count_by_enumeration(labels, n_irreps, na, nb):
    pairs = np.bitwise_xor.outer(string_labels(labels, na),
                                 string_labels(labels, nb))
    return np.bincount(pairs.ravel(), minlength=n_irreps)


def ao_matrices(mol):
    """Matrices of the four operations acting on atomic orbitals."""
    keys = [(a, shell, comp) for a, _, shell, comp in mol.ao_labels(fmt=None)]
    matrices = []
    for signs in AXIS_SIGNS:
        matrix = np.zeros((len(keys), len(keys)))
        for source, (atom, shell, comp) in enumerate(keys):
            # atoms 1 and 2 are the hydrogens at +y and -y
            image = 3 - atom if (atom > 0 and signs[1] < 0) else atom
            sign = signs["xyz".index(comp)] if comp else 1
            matrix[keys.index((image, shell, comp)), source] = sign
        matrices.append(matrix)
    return matrices


def irrep_multiplicities(matrices):
    traces = np.array([np.trace(m) for m in matrices])
    return np.rint(C2V @ traces / 4).astype(int)


# Water: geometry, orbitals and their characters
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
y, z = bond * np.sin(half), bond * np.cos(half)
geometry = [("O", (0, 0, 0)), ("H", (0, y, z)), ("H", (0, -y, z))]
mol = gto.M(atom=geometry, basis="sto-3g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-13
mf.conv_tol_grad = 1e-8
mf.kernel()
assert mf.converged
overlap, hcore, coeff = mol.intor("int1e_ovlp"), mf.get_hcore(), mf.mo_coeff
operations = ao_matrices(mol)
mo_characters = []
for matrix in operations:
    assert np.allclose(matrix.T @ overlap @ matrix, overlap, atol=1e-10)
    assert np.allclose(matrix.T @ hcore @ matrix, hcore, atol=1e-9)
    in_mo = coeff.T @ overlap @ matrix @ coeff
    assert np.allclose(in_mo, np.diag(np.rint(np.diag(in_mo))), atol=1e-6)
    mo_characters.append(np.rint(np.diag(in_mo)).astype(int))
mo_characters = np.array(mo_characters).T
mo_labels = np.array([int(np.where((C2V == row).all(axis=1))[0][0])
                      for row in mo_characters])
multiplicities = irrep_multiplicities(operations)
assert np.array_equal(np.bincount(mo_labels, minlength=4), multiplicities)

# String traces from minors of the non-diagonal atomic-orbital matrices
norb, na, nb = mol.nao, *mol.nelec
traces = string_traces(mo_characters)
for index, matrix in enumerate(operations):
    minor_sum = sum(np.linalg.det(matrix[np.ix_(s, s)])
                    for s in combinations(range(norb), na))
    assert abs(minor_sum - traces[index, na]) < 1e-9

# Counts for water: explicit enumeration against characters
string_counts = np.bincount(string_labels(mo_labels, na), minlength=4)
counts = count_by_enumeration(mo_labels, 4, na, nb)
assert np.array_equal(counts, count_by_characters(mo_labels, C2V, na, nb))
convolved = [sum(string_counts[k] * string_counts[k ^ g] for k in range(4))
             for g in range(4)]
assert np.array_equal(counts, convolved)
assert counts[0] == 133 and counts.sum() == 441

# Full Hamiltonian and S^2 in the determinant basis
strings = fci.cistring.make_strings(range(norb), na)
labels_in_ci = []
for bits in strings:
    label = 0
    for orbital in range(norb):
        if (int(bits) >> orbital) & 1:
            label ^= int(mo_labels[orbital])
    labels_in_ci.append(label)
det_labels = np.bitwise_xor.outer(labels_in_ci, labels_in_ci).ravel()
h_mo = coeff.T @ hcore @ coeff
eri_mo = ao2mo.kernel(mol, coeff)
h_absorbed = fci.direct_spin1.absorb_h1e(h_mo, eri_mo, norb, (na, nb), 0.5)
ndet = len(det_labels)
hamiltonian, spin_squared = np.zeros((ndet, ndet)), np.zeros((ndet, ndet))
for k in range(ndet):
    unit = np.zeros(ndet)
    unit[k] = 1.0
    unit = unit.reshape(len(strings), len(strings))
    hamiltonian[:, k] = fci.direct_spin1.contract_2e(
        h_absorbed, unit, norb, (na, nb)).ravel()
    spin_squared[:, k] = fci.spin_op.contract_ss(
        unit, norb, (na, nb)).ravel()
assert np.allclose(hamiltonian, hamiltonian.T, atol=1e-9)
assert abs(hamiltonian[0, 0] + mol.energy_nuc() - mf.e_tot) < 1e-8
different = det_labels[:, None] != det_labels[None, :]
largest_mixing = np.abs(hamiltonian[different]).max()
assert largest_mixing < 1e-7
in_a1 = np.where(det_labels == 0)[0]
a1_block = np.ix_(in_a1, in_a1)
full_values, full_vectors = np.linalg.eigh(hamiltonian)
e_full = full_values[0] + mol.energy_nuc()
e_a1 = np.linalg.eigvalsh(hamiltonian[a1_block])[0] + mol.energy_nuc()
assert abs(e_full - e_a1) < 1e-8
ground = full_vectors[:, 0]
ground_spin = ground @ spin_squared @ ground
assert abs(ground_spin) < 1e-6

# Singlets: difference of counts against diagonalization of S^2
triplet_side = count_by_characters(mo_labels, C2V, na + 1, nb - 1)
singlets = counts - triplet_side
for g in range(4):
    members = np.where(det_labels == g)[0]
    s2_values = np.linalg.eigvalsh(spin_squared[np.ix_(members, members)])
    assert np.sum(np.abs(s2_values) < 1e-6) == singlets[g]

# General formula: random D2h orbital sets, unequal electron numbers
D2H = np.array([[(-1) ** bin(i & j).count("1") for j in range(8)]
                for i in range(8)])
rng = np.random.default_rng(7)
random_cases = 30
for _ in range(random_cases):
    size = int(rng.integers(4, 10))
    labels = rng.integers(0, 8, size)
    n1, n2 = (int(v) for v in rng.integers(0, size + 1, 2))
    assert np.array_equal(count_by_enumeration(labels, 8, n1, n2),
                          count_by_characters(labels, D2H, n1, n2))

# Larger basis for the same molecule
big = gto.M(atom=geometry, basis="6-31g", unit="Angstrom", verbose=0)
big_mult = irrep_multiplicities(ao_matrices(big))
big_labels = np.repeat(np.arange(4), big_mult)
assert len(big_labels) == big.nao
big_counts = count_by_characters(big_labels, C2V, na, nb)
assert np.array_equal(big_counts,
                      count_by_enumeration(big_labels, 4, na, nb))
big_traces = string_traces(C2V[big_labels])[:, na]


def by_name(names, values):
    return ", ".join(f"{n} {int(v)}" for n, v in zip(names, values))


print(f"O-H distance: {bond:.2f} angstrom; H-O-H angle: {angle:.1f} degrees")
print(f"STO-3G orbitals: {norb}; alpha, beta electrons: {na}, {nb}")
print("Orbitals per irrep:", by_name(IRREPS, multiplicities))
print("Orbital irreps by rising energy:",
      " ".join(IRREPS[k].lower() for k in mo_labels))
print("AO matrix traces:",
      by_name(OPERATIONS, [np.trace(m) for m in operations]))
print("Strings per irrep:", by_name(IRREPS, string_counts),
      "; total", string_counts.sum())
print("Irrep of the aufbau string:", IRREPS[labels_in_ci[0]])
for name, poly in zip(OPERATIONS, traces):
    print(f"P_R coefficients x^0..x^{norb}, {name}:", poly.tolist())
print(f"Coefficients of x^{na}:", by_name(OPERATIONS, traces[:, na]))
print("Determinants per irrep:", by_name(IRREPS, counts),
      "; total", counts.sum())
print(f"A1 share of determinants: {100 * counts[0] / counts.sum():.2f} %")
print(f"Matrix elements, full: {ndet**2}; A1 block: {counts[0]**2}; "
      f"ratio {ndet**2 / counts[0]**2:.2f}")
print(f"Largest H element between irreps: {largest_mixing:.1e} hartree")
print(f"RHF energy: {mf.e_tot:.6f} hartree")
print(f"Lowest energy, full matrix: {e_full:.6f} hartree")
print(f"Lowest energy, A1 block: {e_a1:.6f} hartree")
print(f"Ground-state <S^2>: {abs(ground_spin):.6f} (units of hbar^2)")
print(f"Coefficients of x^{na+1}:", by_name(OPERATIONS, traces[:, na + 1]))
print(f"Coefficients of x^{nb-1}:", by_name(OPERATIONS, traces[:, nb - 1]))
print("Ms=1 determinants per irrep:", by_name(IRREPS, triplet_side),
      "; total", triplet_side.sum())
print("Singlets per irrep:", by_name(IRREPS, singlets),
      "; total", singlets.sum())
print("Random D2h cases tested:", random_cases)
print(f"6-31G orbitals: {big.nao}; per irrep:", by_name(IRREPS, big_mult))
print(f"6-31G coefficients of x^{na}:", by_name(OPERATIONS, big_traces))
print("6-31G determinants per irrep:", by_name(IRREPS, big_counts),
      "; total", big_counts.sum())
print(f"6-31G A1 share: {100 * big_counts[0] / big_counts.sum():.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
O-H distance: 0.96 angstrom; H-O-H angle: 104.5 degrees
STO-3G orbitals: 7; alpha, beta electrons: 5, 5
Orbitals per irrep: A1 4, A2 0, B1 1, B2 2
Orbital irreps by rising energy: a1 a1 b2 a1 b1 a1 b2
AO matrix traces: E 7, C2 1, sigma(xz) 3, sigma(yz) 5
Strings per irrep: A1 4, A2 8, B1 7, B2 2 ; total 21
Irrep of the aufbau string: A2
P_R coefficients x^0..x^7, E: [1, 7, 21, 35, 35, 21, 7, 1]
P_R coefficients x^0..x^7, C2: [1, 1, -3, -3, 3, 3, -1, -1]
P_R coefficients x^0..x^7, sigma(xz): [1, 3, 1, -5, -5, 1, 3, 1]
P_R coefficients x^0..x^7, sigma(yz): [1, 5, 9, 5, -5, -9, -5, -1]
Coefficients of x^5: E 21, C2 3, sigma(xz) 1, sigma(yz) -9
Determinants per irrep: A1 133, A2 92, B1 88, B2 128 ; total 441
A1 share of determinants: 30.16 %
Matrix elements, full: 194481; A1 block: 17689; ratio 10.99
Largest H element between irreps: 1.3e-14 hartree
RHF energy: -74.963319 hartree
Lowest energy, full matrix: -75.013155 hartree
Lowest energy, A1 block: -75.013155 hartree
Ground-state <S^2>: 0.000000 (units of hbar^2)
Coefficients of x^6: E 7, C2 -1, sigma(xz) 3, sigma(yz) -5
Coefficients of x^4: E 35, C2 3, sigma(xz) -5, sigma(yz) -5
Ms=1 determinants per irrep: A1 63, A2 58, B1 52, B2 72 ; total 245
Singlets per irrep: A1 70, A2 34, B1 36, B2 56 ; total 196
Random D2h cases tested: 30
6-31G orbitals: 13; per irrep: A1 7, A2 0, B1 2, B2 4
6-31G coefficients of x^5: E 1287, C2 15, sigma(xz) -9, sigma(yz) -33
6-31G determinants per irrep: A1 414441, A2 413856, B1 413784, B2 414288 ; total 1656369
6-31G A1 share: 25.02 %
ALL CHECKS PASSED
```
